# Schottky barriers from bond polarization: Tung's model and its limits: a numerical check

```python
"""Bond-polarization model of a Schottky barrier.
Result under test:
  barrier = gamma*(work_function - affinity) + (1 - gamma)*gap/2,
  gamma = 1 - D/(gap + K).
D: potential step per electron transferred per bond (eV).
K: electrostatic stiffness per bond, cloud self-repulsion included (eV).
q: electrons moved per bond from semiconductor end to metal end.
Charges are Gaussian clouds exp(-r^2/(2 sigma^2)) on a triangular lattice.
Energies in eV, lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc, expit

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm

# Rough typical silicon values and chosen model parameters
GAP, AFFINITY = 1.12, 4.05
SPACING, BOND = 0.384, 0.235
SIGMA, EPS_IT = 0.060, 10.0
EPS_SI, NC_CM3 = 11.7, 2.8e19
MASS_L, MASS_T = 0.98, 0.19
METALS = (4.3, 4.8, 5.3)


def bond_density(spacing):
    return 2 / (np.sqrt(3) * spacing**2)


def lattice(spacing, half=300):
    i, j = np.meshgrid(np.arange(-half, half + 1),
                       np.arange(-half, half + 1))
    x = spacing * (i + 0.5 * j).ravel()
    y = spacing * (np.sqrt(3) / 2 * j).ravel()
    cut = 0.85 * half * spacing
    keep = x**2 + y**2 < cut**2
    return x[keep], y[keep], cut


def stiffness_real(spacing=SPACING, sigma=SIGMA, eps=EPS_IT, clouds=True):
    """Explicit lattice sum; clouds=False: points without self-repulsion."""
    x, y, cut = lattice(spacing)
    r = np.hypot(x, y)
    r = r[r > 1e-9]
    s = np.sqrt(r**2 + BOND**2)
    if clouds:
        others = np.sum(erf(r / (2*sigma)) / r - erf(s / (2*sigma)) / s)
        own = 1/(sigma*np.sqrt(np.pi)) - erf(BOND/(2*sigma))/BOND
    else:
        others = np.sum(1 / r - 1 / s)
        own = -1 / BOND
    tail = np.pi * bond_density(spacing) * BOND**2 / cut
    return 2 * COULOMB / eps * (own + others + tail)


def stiffness_reciprocal():
    """Planar part and lateral part of K from plane waves."""
    n, alpha = bond_density(SPACING), 1 / (2 * SIGMA)
    root = alpha * np.sqrt(np.pi)
    planar = 2 * np.pi * (BOND * erf(alpha * BOND)
                          + (np.exp(-(alpha * BOND)**2) - 1) / root)
    h, k = np.meshgrid(np.arange(-12, 13), np.arange(-12, 13))
    g = 4*np.pi/(np.sqrt(3)*SPACING) * np.sqrt(h**2 + k**2 + h*k)
    g = g[g > 1e-9]
    g = g[g < 120]
    at_zero = 2 * np.pi / g * erfc(SIGMA * g)
    at_bond = np.pi / g * (
        np.exp(g*BOND) * erfc(SIGMA*g + alpha*BOND)
        + np.exp(-g*BOND) * erfc(SIGMA*g - alpha*BOND))
    factor = 2 * n * COULOMB / EPS_IT
    return factor * planar, factor * np.sum(at_zero - at_bond)


def step_per_electron(spacing=SPACING, eps=EPS_IT):
    return 4 * np.pi * COULOMB * bond_density(spacing) * BOND / eps


def slope(stiff, step, hardness=GAP):
    return 1 - step / (hardness + stiff)


N_BOND = bond_density(SPACING)
K = stiffness_real()
D = step_per_electron()
GAMMA = slope(K, D)


def barrier_formula(work, gamma=GAMMA, gap=GAP):
    return gamma * (work - AFFINITY) + (1 - gamma) * gap / 2


def solve_bond(work, drop=0.0, offset=0.0):
    """Self-consistent two-electron bond, by diagonalization.
    drop: extra potential drop across the bond from outside charge.
    offset: depth of the semiconductor neutral level below midgap.
    Returns q, barrier and the two levels relative to the Fermi level."""
    centre = AFFINITY + GAP / 2 + offset

    def levels(q):
        e_metal = -work + K * q / 2 + drop / 2
        e_semi = -centre - K * q / 2 - drop / 2
        return np.linalg.eigh([[e_metal, -GAP/2], [-GAP/2, e_semi]])

    def mismatch(q):
        return 2 * levels(q)[1][0, 0]**2 - 1 - q

    q = brentq(mismatch, -0.999, 0.999, xtol=1e-13)
    fermi = -work + D * q / 2 + drop / 2
    return q, work - AFFINITY - D * q - drop, levels(q)[0] - fermi


# Parabola through the energies with -1, 0, +1 added electrons
curve = np.polyfit([-1, 0, 1], [AFFINITY + GAP, 0, -AFFINITY], 2)
assert abs(2 * curve[0] - GAP) < 1e-10
assert abs(curve[1] + AFFINITY + GAP / 2) < 1e-10

# Stiffness: real-space sum against plane-wave sum
planar_part, lateral_part = stiffness_reciprocal()
assert abs(K - planar_part - lateral_part) < 1e-3
assert planar_part < D and lateral_part > 0

# Potential step: explicit charges on a finite disk; its missing
# outer part is that of a uniform double layer
px, py, disk = lattice(SPACING)
away = 1.0
rho2 = (px - 0.1)**2 + (py - 0.05)**2
near = np.sum(1/np.sqrt(rho2 + away**2)
              - 1/np.sqrt(rho2 + (away + BOND)**2))
explicit_step = 2 * COULOMB / EPS_IT * near
mid_height = away + BOND / 2
disk_factor = 1 - mid_height / np.hypot(disk, mid_height)
assert abs(explicit_step / (D * disk_factor) - 1) < 1e-3

# Linear result against self-consistent diagonalization
neutral_work = AFFINITY + GAP / 2
h = 0.01
slope_numeric = (solve_bond(neutral_work + h)[1]
                 - solve_bond(neutral_work - h)[1]) / (2 * h)
assert abs(slope_numeric - GAMMA) < 1e-4
assert abs(solve_bond(neutral_work)[1] - GAP / 2) < 1e-9
assert GAP + K > D
results = [solve_bond(w) for w in METALS]
for work, (q, barrier, lev) in zip(METALS, results):
    assert abs(barrier - barrier_formula(work)) < 0.03
    assert abs(barrier - GAP/2) < abs(work - AFFINITY - GAP/2)
    assert lev[1] - lev[0] >= GAP and min(abs(lev)) > 0.3

# A continuum neutral at midgap that gives the same line
dos = N_BOND / (GAP + K - D)


def continuum_barrier(work):
    def balance(b):
        emptied = dos * (b - GAP / 2)
        return work - AFFINITY - D * emptied / N_BOND - b
    return brentq(balance, -5, 5)


for work in METALS:
    assert abs(continuum_barrier(work) - barrier_formula(work)) < 1e-8

# Sparse bonds and point charges
gamma_sparse = slope(stiffness_real(10 * SPACING),
                     step_per_electron(10 * SPACING))
K_point = stiffness_real(clouds=False)
gamma_point = slope(K_point, D)
assert gamma_sparse > 0.95 and gamma_point < 0

# Displaced neutral level
offset = 0.10
offset_shift = (solve_bond(4.8, offset=offset)[1]
                - solve_bond(4.8)[1])
assert abs(offset_shift - (1 - GAMMA) * offset) < 0.003

print(f"Gap, affinity: {GAP:.2f}, {AFFINITY:.2f} eV")
print(f"Bond spacing, length: {SPACING:.3f}, {BOND:.3f} nm")
print(f"Cloud width sigma: {SIGMA:.3f} nm; eps_it: {EPS_IT:.1f}")
print(f"Bond density: {N_BOND:.3f} nm^-2 = {N_BOND*1e14:.2e} cm^-2")
print(f"Step D per electron per bond: {D:.3f} eV")
print(f"Stiffness K, real-space sum: {K:.3f} eV")
print(f"K planar, lateral parts: {planar_part:.3f}, "
      f"{lateral_part:.3f} eV")
print(f"gap + K: {GAP + K:.3f} eV; gap + K - D: {GAP+K-D:.3f} eV")
print(f"gamma formula, diagonalization: {GAMMA:.4f}, "
      f"{slope_numeric:.4f}")
for work, (q, barrier, lev) in zip(METALS, results):
    print(f"Work function {work:.1f} eV: Schottky-Mott "
          f"{work - AFFINITY:.3f} eV")
    print(f"  q linear, full: {(work-neutral_work)/(GAP+K):+.4f}, "
          f"{q:+.4f} electrons/bond")
    print(f"  barrier linear, full: {barrier_formula(work):.4f}, "
          f"{barrier:.4f} eV")
    print(f"  bond levels from Fermi level: {lev[0]:+.3f}, "
          f"{lev[1]:+.3f} eV")
    print(f"  band edges from Fermi level: {barrier - GAP:+.3f}, "
          f"{barrier:+.3f} eV")
print(f"Equivalent continuum: {dos*1e14:.2e} cm^-2 eV^-1")
print(f"gamma, spacing 10 times larger: {gamma_sparse:.3f}")
print(f"Point charges, no self term: K {K_point:.3f} eV, "
      f"gamma {gamma_point:.2f}")
print(f"Neutral level {offset:.2f} eV below midgap: barrier "
      f"{offset_shift:+.3f} eV")
for sigma in (0.05, 0.07):
    print(f"gamma for sigma {sigma:.2f} nm: "
          f"{slope(stiffness_real(sigma=sigma), D):.3f}")
for eps in (5.0, 11.7):
    value = slope(stiffness_real(eps=eps), step_per_electron(eps=eps))
    print(f"gamma for eps_it {eps:.1f}: {value:.3f}")
print(f"gamma for bond splitting 4.0 eV: {slope(K, D, 4.0):.3f}")
print(f"gamma with metal hardness 1.0 eV: "
      f"{slope(K, D, GAP + 1.0):.3f}")
hot_gap = GAP - 0.027   # rough narrowing from 300 K to 400 K
hot_barrier = barrier_formula(4.8, slope(K, D, hot_gap), hot_gap)
print(f"Gap narrowing to 400 K: {1000*(GAP-hot_gap):.0f} meV; "
      f"barrier {1000*(hot_barrier-barrier_formula(4.8)):+.1f} meV")

# Semiconductor-side effects for the middle metal at 300 K
thermal = const.k * 300 / const.e
mass_111 = 3 / (1 / MASS_L + 2 / MASS_T)
base = results[1][1]


def fermi_half(eta):
    # substitution energy = u^2 removes the square-root edge
    integral = quad(lambda u: 2*u*u*expit(eta - u*u), 0, 9)[0]
    return 2 / np.sqrt(np.pi) * integral


print(f"kT at 300 K: {1000*thermal:.1f} meV; mass along (111): "
      f"{mass_111:.3f} m0")
for doping in (1e17, 1e20):
    eta = brentq(lambda t: fermi_half(t) - doping / NC_CM3, -20, 30)
    bending = base + thermal * eta
    field = np.sqrt(8*np.pi*COULOMB*doping*1e-21*bending / EPS_SI)
    width = 2 * bending / field
    image = np.sqrt(COULOMB * field / EPS_SI)
    drop = field * EPS_SI / EPS_IT * BOND
    lowering = base - solve_bond(4.8, drop=drop)[1]
    assert abs(lowering / (GAMMA * drop) - 1) < 0.05
    e00 = [const.hbar / 2 * np.sqrt(doping * 1e6 / (
        m * const.m_e * EPS_SI * const.epsilon_0))
        for m in (mass_111, MASS_T)]
    print(f"Doping {doping:.0e} cm^-3: E_F - E_C "
          f"{thermal*eta:+.3f} eV, bending {bending:.3f} eV")
    print(f"  field {10*field:.3f} MV/cm, width {width:.1f} nm, "
          f"image lowering {image:.3f} eV")
    print(f"  drop across bond {1000*drop:.1f} meV, net lowering "
          f"{1000*lowering:.2f} meV")
    print(f"  tunnelling energy E00: {1000*e00[0]:.1f} meV (111), "
          f"{1000*e00[1]:.1f} meV (mass {MASS_T:.2f})")

print("finished without a failed check")
```

It prints:

```
Gap, affinity: 1.12, 4.05 eV
Bond spacing, length: 0.384, 0.235 nm
Cloud width sigma: 0.060 nm; eps_it: 10.0
Bond density: 7.831 nm^-2 = 7.83e+14 cm^-2
Step D per electron per bond: 3.330 eV
Stiffness K, real-space sum: 2.830 eV
K planar, lateral parts: 2.373, 0.458 eV
gap + K: 3.950 eV; gap + K - D: 0.620 eV
gamma formula, diagonalization: 0.1570, 0.1570
Work function 4.3 eV: Schottky-Mott 0.250 eV
  q linear, full: -0.0785, -0.0784 electrons/bond
  barrier linear, full: 0.5113, 0.5111 eV
  bond levels from Fermi level: -0.586, +0.537 eV
  band edges from Fermi level: -0.609, +0.511 eV
Work function 4.8 eV: Schottky-Mott 0.750 eV
  q linear, full: +0.0481, +0.0481 electrons/bond
  barrier linear, full: 0.5898, 0.5899 eV
  bond levels from Fermi level: -0.546, +0.576 eV
  band edges from Fermi level: -0.530, +0.590 eV
Work function 5.3 eV: Schottky-Mott 1.250 eV
  q linear, full: +0.1747, +0.1739 electrons/bond
  barrier linear, full: 0.6683, 0.6709 eV
  bond levels from Fermi level: -0.513, +0.624 eV
  band edges from Fermi level: -0.449, +0.671 eV
Equivalent continuum: 1.26e+15 cm^-2 eV^-1
gamma, spacing 10 times larger: 0.987
Point charges, no self term: K 0.115 eV, gamma -1.70
Neutral level 0.10 eV below midgap: barrier +0.084 eV
gamma for sigma 0.05 nm: 0.258
gamma for sigma 0.07 nm: 0.069
gamma for eps_it 5.0: 0.018
gamma for eps_it 11.7: 0.196
gamma for bond splitting 4.0 eV: 0.512
gamma with metal hardness 1.0 eV: 0.327
Gap narrowing to 400 K: 27 meV; barrier -12.6 meV
kT at 300 K: 25.9 meV; mass along (111): 0.260 m0
Doping 1e+17 cm^-3: E_F - E_C -0.146 eV, bending 0.444 eV
  field 0.117 MV/cm, width 75.8 nm, image lowering 0.038 eV
  drop across bond 3.2 meV, net lowering 0.51 meV
  tunnelling energy E00: 3.4 meV (111), 3.9 meV (mass 0.19)
Doping 1e+20 cm^-3: E_F - E_C +0.064 eV, bending 0.654 eV
  field 4.498 MV/cm, width 2.9 nm, image lowering 0.235 eV
  drop across bond 123.7 meV, net lowering 19.47 meV
  tunnelling energy E00: 106.5 meV (111), 124.5 meV (mass 0.19)
finished without a failed check
```
